**Shear-free depth of a spalling crack under a tensile film**

The program evaluates \(\lambda=1/(\sqrt3\tan\varphi-1)\), where \(\lambda\) is the crack depth below the interface divided by the film thickness \(h\), and \(\varphi\) is an angle given by an integral over the elastic kernel. It finds \(\varphi=37.92^\circ\), \(\lambda=2.86\) and an opening intensity \(K_I=0.5855\,\sigma\sqrt h\) for film stress \(\sigma\). It asserts that the kernel agrees with a direct integration of the elastic equations through the thickness, and that the long-wave limit of its factor has the coefficients \(\sqrt3\) and \(1/2\). A finite-element model of film, crack and substrate must reproduce \(K_I\) within 1% and the shear intensity \(K_{II}\) within \(0.003\,\sigma\sqrt h\) at \(\lambda=2,3,4\). The model's own zero-shear depth, interpolated from these three cases, is 2.84 from the interaction integral and 2.85 from the sliding of the crack faces; the program asserts agreement with the formula within 0.1 and 0.2. For a 10 µm nickel film on silicon with rough typical values, the matched model puts the crack 28.6 µm below the interface. The output also shows that, with the moduli assumed here, the nickel–silicon mismatch moves it about 7 µm deeper. A 700 µm wafer held flat moves it about 3 µm shallower, and silicon's cubic elasticity moves it by less than 1 µm. The program does not model a wafer that is free to bow, which would put the crack about 7 µm shallower, a shift as large as that of the mismatch.

## Numerical verification

```python
"""Depth of a steady spalling crack under a tensile film (matched elasticity).

Result under test: K_II = 0 at depth lam*h below the interface, where
  lam = 1/(sqrt(3) tan(phi) - 1),
  phi = (1/2 pi) int_0^inf ln(L2/L1)/sqrt(1+kappa^2) dkappa,
  L1,L2 = 1 - exp(-2 kappa)(1+2 kappa^2) -+ 2 kappa exp(-2 kappa) sqrt(1+kappa^2).
h: film thickness; sigma: film tension; H = (1+lam)h: layer above the crack;
P = sigma h: released edge force; M = P lam h/2: its moment about the midplane.
K_I = sqrt(6) M H^-1.5 cos(phi) + P (2H)^-0.5 sin(phi)
K_II = P (2H)^-0.5 cos(phi) - sqrt(6) M H^-1.5 sin(phi)
Axes: crack on y=0, x<0, growing to +x; free surface at y=H.
The independent road is a finite-element model of film, crack and substrate.
"""
import math
import numpy as np
from scipy.integrate import quad
from scipy.linalg import expm
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu


# ---------- analytic result ----------
def kernel_eigenvalues(kappa):
    """Return L2 and the product L1*L2, free of cancellation at small kappa."""
    decay = math.exp(-2 * kappa)
    large = (-math.expm1(-2 * kappa) - 2 * kappa**2 * decay
             + 2 * kappa * decay * math.sqrt(1 + kappa**2))
    if kappa < 1:
        diff = sum(kappa**n / math.factorial(n) for n in range(3, 19, 2))
        product = 4 * decay * diff * (diff + 2 * kappa)
    else:
        product = 1 - 2 * (1 + 2 * kappa**2) * decay + decay**2
    return large, product


def half_log_det(kappa):
    return 0.5 * math.log(kernel_eigenvalues(kappa)[1])


def epsilon(kappa):
    large, product = kernel_eigenvalues(kappa)
    return 0.5 * math.log(product / large**2) / math.sqrt(1 + kappa**2)


phi = -(quad(epsilon, 0, 1, limit=200)[0]
        + quad(epsilon, 1, 40, limit=200)[0]) / math.pi
lam_zero = 1 / (math.sqrt(3) * math.tan(phi) - 1)


def intensities(lam):
    """K_I and K_II in units of sigma*sqrt(h)."""
    thick = 1 + lam
    moment = lam / 2
    k1 = (math.sqrt(6) * moment * thick**-1.5 * math.cos(phi)
          + math.sin(phi) / math.sqrt(2 * thick))
    k2 = (math.cos(phi) / math.sqrt(2 * thick)
          - math.sqrt(6) * moment * thick**-1.5 * math.sin(phi))
    return k1, k2


k_steady = intensities(lam_zero)[0]
assert abs(lam_zero - 2.86) < 0.005

# ---------- isotropic plane strain, scaled so that E' = 1 ----------
NU = 0.28
MU = (1 - NU) / 2
LAME = 2 * MU * NU / (1 - 2 * NU)
ISO = (LAME + 2 * MU, LAME + 2 * MU, LAME, MU)

# ---------- test: transform kernel from the elastic equations ----------
kernel_error = 0.0
for k in (0.6, -1.3):
    c11, _, c12, c44 = ISO
    # state (u, v, sigma_xy, sigma_yy), all proportional to exp(i k x)
    system = np.array([[0, -1j * k, 1 / c44, 0],
                       [-1j * k * c12 / c11, 0, 0, 1 / c11],
                       [k * k, 0, 0, -1j * k * c12 / c11],
                       [0, 0, -1j * k, 0]])
    layer = expm(system)
    base = expm(system * 12 / abs(k))[:, 2:]   # rigid support far below
    numeric = np.zeros((2, 2), complex)
    for col, jump in enumerate(([0, 1, 0, 0], [1, 0, 0, 0])):
        reaction = np.linalg.solve((layer @ base)[2:],
                                   -(layer @ np.array(jump))[2:])
        shear, normal = (base @ reaction)[2:]
        numeric[:, col] = normal, shear
    kap = abs(k)
    J = np.array([[1, -1j * k], [1j * k, -1]])
    m0 = 1 - math.exp(-2 * kap) * (1 + 2 * kap**2)
    matrix = m0 * np.eye(2) - 2 * kap * math.exp(-2 * kap) * J
    kernel_error = max(kernel_error, np.abs(numeric + kap / 4 * matrix).max())
    big, prod = kernel_eigenvalues(kap)
    assert np.allclose(np.linalg.eigvalsh(matrix), [prod / big, big], atol=1e-10)
assert kernel_error < 1e-6

# ---------- test: long-wave limit of the Wiener-Hopf factor ----------
eta, moment_test = 1e-5, 0.3


def half_plane_part(func):
    return quad(lambda a: func(eta * math.tan(a)), 0, math.pi / 2,
                limit=200)[0] / math.pi


J_eta = np.array([[1, -eta], [eta, -1]])
traction = np.array([eta * (moment_test + 0.5), 1.0])   # P = 1, H = 1
limit_vector = (math.sqrt(eta) * math.exp(-half_plane_part(half_log_det))
                * expm(-half_plane_part(epsilon) * J_eta) @ traction)
coef_M, coef_P = limit_vector[0] / moment_test, limit_vector[1]
assert abs(coef_M - math.sqrt(3)) < 3e-3 and abs(coef_P - 0.5) < 1e-3


# ---------- near-tip field ----------
def tip_field(z, k1, k2):
    """Stresses and x-derivatives of displacement for given K_I, K_II."""
    root = 1 / (2 * np.sqrt(2 * np.pi * z))
    f = (k1 - 1j * k2) * root
    df = -f / (2 * z)
    g = (k1 + 1j * k2) * root - f - z * df
    total = 4 * f.real
    dev = 2 * (np.conj(z) * df + g)
    grad = ((3 - 4 * NU) * f - np.conj(f) - z * np.conj(df)
            - np.conj(g)) / (2 * MU)
    return ((total - dev.real) / 2, (total + dev.real) / 2, dev.imag / 2,
            grad.real, grad.imag)


angle = np.linspace(-0.5, 0.5, 4001)
txx, tyy, txy, _, _ = tip_field(np.exp(1j * angle), 1.0, 0.05)
hoop = (txx * np.sin(angle)**2 + tyy * np.cos(angle)**2
        - 2 * txy * np.sin(angle) * np.cos(angle))
turn_test = angle[np.argmax(hoop)]
assert abs(turn_test + 2 * 0.05) < 3e-3

# ---------- finite elements: 9-node rectangles, H = 1, sigma = 1 ----------
gp, gw = np.polynomial.legendre.leggauss(6)
t, w = (gp + 1) / 2, gw / 2
N = np.array([(1 - t) * (1 - 2 * t), 4 * t * (1 - t), t * (2 * t - 1)])
dN = np.array([4 * t - 3, 4 - 8 * t, 4 * t - 1])
mass, stiff, mixed = (N * w) @ N.T, (dN * w) @ dN.T, (dN * w) @ N.T
REF_XX, REF_YY = np.kron(stiff, mass), np.kron(mass, stiff)
REF_XY = np.kron(mixed, mixed.T)
REF_LOAD = np.kron(dN @ w, N @ w)
GRAD_X, GRAD_Y, WEIGHT = np.kron(dN, N), np.kron(N, dN), np.kron(w, w)


def film_model(heights, depth=1000.0, bulk=ISO, film_ratio=1.0):
    """Columns K_I, K_II, (sliding/opening at the tip) for interface heights."""
    near = np.geomspace(1e-3, 0.5, 15)
    right = np.r_[near, np.geomspace(0.5, 1000, 18)[1:]]
    left = np.r_[near, np.geomspace(0.5, 8, 7)[1:],
                 np.geomspace(8, 1000, 11)[1:]]
    down = np.r_[near, np.geomspace(0.5, depth, 18)[1:]]
    x = np.r_[-left[::-1], 0.0, right]
    y = np.r_[-down[::-1], 0.0, near, 2 / 3, 3 / 4, 4 / 5, 0.9, 1.0]
    i0, j0, nx, ny = len(left), len(down), len(x) - 1, len(y) - 1
    ex, ey = [a.ravel() for a in np.meshgrid(np.arange(nx), np.arange(ny),
                                             indexing="ij")]
    keep = ~((ey >= j0) & (x[ex + 1] < -8 + 1e-6))   # lifted layer ends here
    ex, ey = ex[keep], ey[keep]
    hx, hy = np.diff(x)[ex], np.diff(y)[ey]
    ix = 2 * ex[:, None] + np.repeat(np.arange(3), 3)
    iy = 2 * ey[:, None] + np.tile(np.arange(3), 3)
    ncol = 2 * ny + 1
    extra = (2 * nx + 1) * ncol                      # nodes of the upper face
    node = ix * ncol + iy
    upper = (ey[:, None] >= j0) & (iy == 2 * j0) & (ix < 2 * i0)
    node = np.where(upper, extra + ix, node)
    cx, cy, cxy, cs = bulk
    kxx = (hy / hx)[:, None, None] * REF_XX
    kyy = (hx / hy)[:, None, None] * REF_YY
    ke = np.empty((len(ex), 18, 18))
    ke[:, :9, :9] = cx * kxx + cs * kyy
    ke[:, 9:, 9:] = cy * kyy + cs * kxx
    ke[:, :9, 9:] = cxy * REF_XY + cs * REF_XY.T
    ke[:, 9:, :9] = (cxy * REF_XY + cs * REF_XY.T).T
    if film_ratio != 1.0:
        assert len(heights) == 1
        ke[y[ey] > heights[0] - 1e-9] *= film_ratio
    dof = np.concatenate([2 * node, 2 * node + 1], axis=1)
    size = 2 * (extra + 2 * i0)
    K = coo_matrix((ke.ravel(), (np.repeat(dof, 18, axis=1).ravel(),
                                 np.tile(dof, (1, 18)).ravel())),
                   shape=(size, size)).tocsr()
    load = np.zeros((size, len(heights)))
    for c, height in enumerate(heights):
        film = y[ey] > height - 1e-9
        np.add.at(load[:, c], 2 * node[film], -hy[film, None] * REF_LOAD)
    fixed = np.r_[2 * node[ix == 2 * nx], 2 * node[iy == 0] + 1]
    free = np.setdiff1d(np.unique(dof), fixed)
    disp = np.zeros_like(load)
    factor = splu(K[free][:, free].tocsc(), permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options=dict(SymmetricMode=True))
    disp[free] = factor.solve(load[free])

    # interaction integral over the box |x|,|y| < r, inside the substrate
    r = 0.5
    box = ((x[ex] > -r - 1e-9) & (x[ex + 1] < r + 1e-9)
           & (y[ey] > -r - 1e-9) & (y[ey + 1] < r + 1e-9))
    bx, by = hx[box, None], hy[box, None]
    px = x[ex[box], None] + bx * np.repeat(t, len(t))
    py = y[ey[box], None] + by * np.tile(t, len(t))
    qx = -2 * px / r**2 * (1 - (py / r)**2)
    qy = -2 * py / r**2 * (1 - (px / r)**2)
    result = []
    for c in range(len(heights)):
        u, v = disp[2 * node[box], c], disp[2 * node[box] + 1, c]
        u_x, u_y = u @ GRAD_X / bx, u @ GRAD_Y / by
        v_x, v_y = v @ GRAD_X / bx, v @ GRAD_Y / by
        sxx, syy = cx * u_x + cxy * v_y, cxy * u_x + cy * v_y
        sxy = cs * (u_y + v_x)
        row = []
        for mode in ((1.0, 0.0), (0.0, 1.0)):
            axx, ayy, axy, au, av = tip_field(px + 1j * py, *mode)
            work = axx * u_x + ayy * v_y + axy * (u_y + v_x)
            fx = sxx * au + sxy * av + axx * u_x + axy * v_x - work
            fy = sxy * au + syy * av + axy * u_x + ayy * v_x
            row.append(0.5 * np.sum(WEIGHT * bx * by * (fx * qx + fy * qy)))
        # ratio of sliding to opening, extrapolated linearly to the tip
        dist, ratio = [], []
        for m in (6, 8):
            col = 2 * (i0 - m)
            up, low = extra + col, col * ncol + 2 * j0
            dist.append(-x[i0 - m])
            ratio.append((disp[2 * up, c] - disp[2 * low, c])
                         / (disp[2 * up + 1, c] - disp[2 * low + 1, c]))
        row.append((dist[1] * ratio[0] - dist[0] * ratio[1])
                   / (dist[1] - dist[0]))
        result.append(row)
    return np.array(result)


def zero_depth(heights, shear):
    """Interface height at zero shear (three-point interpolation), as lam."""
    s = np.polyfit(shear, heights, 2)[-1]
    return s / (1 - s)


lams = np.array([2.0, 3.0, 4.0])
heights = lams / (1 + lams)
base_run = film_model(heights)
fem_k = base_run[:, :2] * np.sqrt(1 + lams)[:, None]
formula_k = np.array([intensities(v) for v in lams])
lam_fem = zero_depth(heights, base_run[:, 1])
lam_cod = zero_depth(heights, base_run[:, 2])
# energy released per area by the layer: E'G/(sigma^2 h)
energy = 0.5 * (1 / (1 + lams) + 3 * lams**2 / (1 + lams)**3)

# ---------- worked example: nickel stressor on silicon (rough values) ----------
h_um, stress_MPa, toughness = 10.0, 500.0, 0.9
wafer_um, E_film, E_sub = 700.0, 200.0, 165.0
depth_um = lam_zero * h_um
H_um = depth_um + h_um
K_example = k_steady * stress_MPa * math.sqrt(h_um * 1e-6)
h_crit_um = (toughness / (k_steady * stress_MPa))**2 * 1e6
E_plane = E_sub / (1 - NU**2)
P_edge = stress_MPa * 1e6 * h_um * 1e-6
M_edge = P_edge * depth_um * 1e-6 / 2
radius_mm = E_plane * 1e9 * (H_um * 1e-6)**3 / (12 * M_edge) * 1e3

mismatch = np.vstack([film_model([s], film_ratio=E_film / E_sub)
                      for s in heights])
lam_mismatch = zero_depth(heights, mismatch[:, 1])
s_mis = lam_mismatch / (1 + lam_mismatch)
k_mismatch = np.polyval(np.polyfit(heights, mismatch[:, 0]
                                   * np.sqrt(1 + lams), 2), s_mis)
wafer = film_model(heights, depth=(wafer_um - depth_um) / H_um)
lam_wafer = zero_depth(heights, wafer[:, 1])
# (001) silicon, growth along [110]; rough cubic constants in GPa
C11, C12, C44 = 166.0, 64.0, 80.0
cubic = np.array([(C11 + C12 + 2 * C44) / 2, C11, C12, C44]) / E_plane
lam_cubic = zero_depth(heights, film_model(heights, bulk=tuple(cubic))[:, 2])

print(f"phi = {phi:.6f} rad = {math.degrees(phi):.3f} deg")
print(f"complement 90 deg - phi = {90 - math.degrees(phi):.3f} deg")
print(f"zero-shear depth / film thickness, lam = {lam_zero:.4f}")
print(f"lifted layer / film thickness, 1+lam = {1 + lam_zero:.4f}")
print(f"K_I/(sigma sqrt h) at that depth = {k_steady:.4f}")
print(f"E'G/(sigma^2 h) at that depth = {k_steady**2:.4f}")
print(f"largest error of transform kernel = {kernel_error:.1e} (E'/H)")
print(f"long-wave coefficients: of M {coef_M:.4f}, of P {coef_P:.4f}")
print(f"turn angle for K_II/K_I = 0.05: {turn_test:.4f} rad")
for v, fe, an, en in zip(lams, fem_k, formula_k, energy):
    print(f"lam={v:.0f}: K_I/(sigma sqrt h) FE {fe[0]:.4f} formula {an[0]:.4f}")
    print(f"  K_II/(sigma sqrt h) FE {fe[1]:+.4f} formula {an[1]:+.4f}")
    print(f"  E'G/(sigma^2 h) FE {fe @ fe:.4f} layer energy {en:.4f}")
    print(f"  turn angle -2K_II/K_I = {math.degrees(-2*an[1]/an[0]):+.2f} deg")
print(f"FE zero-shear depth, interaction integral: lam = {lam_fem:.3f}")
print(f"FE zero-shear depth, crack-face sliding: lam = {lam_cod:.3f}")
print(f"Example: film {h_um:.0f} um, stress {stress_MPa:.0f} MPa")
print(f"toughness {toughness:.1f} MPa sqrt(m), wafer {wafer_um:.0f} um")
print(f"moduli: film {E_film:.0f} GPa, substrate {E_sub:.0f} GPa, nu {NU}")
print(f"plane-strain modulus of substrate = {E_plane:.1f} GPa")
print(f"crack depth below interface = {depth_um:.1f} um")
print(f"lifted layer thickness = {H_um:.1f} um")
print(f"K_I = {K_example:.3f} MPa sqrt(m)")
print(f"threshold film thickness, shear-free path = {h_crit_um:.2f} um")
print(f"edge force P = {P_edge:.0f} N/m, moment M = {M_edge:.4f} N")
print(f"curl radius of lifted layer = {radius_mm:.1f} mm")
print(f"modulus mismatch: lam = {lam_mismatch:.3f}, "
      f"shift {(lam_mismatch - lam_fem) * h_um:+.2f} um")
print(f"  K_I/(sigma sqrt h) with mismatch = {k_mismatch:.4f}")
print(f"finite wafer held flat: lam = {lam_wafer:.3f}, "
      f"shift {(lam_wafer - lam_fem) * h_um:+.2f} um")
print(f"cubic constants C11, C12, C44 = {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"cubic silicon, [110] growth: lam = {lam_cubic:.3f}, "
      f"shift {(lam_cubic - lam_cod) * h_um:+.2f} um")

# In the three matched cases the FE K_I and K_II differ from the formula
# by less than 0.1 percent of K_I;
# the zero-shear depth magnifies an error in K_II about fortyfold.
assert np.all(np.abs(fem_k[:, 0] / formula_k[:, 0] - 1) < 0.01)
assert np.all(np.abs(fem_k[:, 1] - formula_k[:, 1]) < 0.003)
assert np.all(np.abs((fem_k**2).sum(axis=1) / energy - 1) < 0.02)
assert fem_k[0, 1] > 0 > fem_k[2, 1]
assert abs(lam_fem - lam_zero) < 0.1
assert abs(lam_cod - lam_zero) < 0.2
print("OK")
```

Running it gives:

```
phi = 0.661862 rad = 37.922 deg
complement 90 deg - phi = 52.078 deg
zero-shear depth / film thickness, lam = 2.8618
lifted layer / film thickness, 1+lam = 3.8618
K_I/(sigma sqrt h) at that depth = 0.5855
E'G/(sigma^2 h) at that depth = 0.3428
largest error of transform kernel = 2.3e-09 (E'/H)
long-wave coefficients: of M 1.7321, of P 0.5000
turn angle for K_II/K_I = 0.05: -0.0995 rad
lam=2: K_I/(sigma sqrt h) FE 0.6224 formula 0.6228
  K_II/(sigma sqrt h) FE +0.0321 formula +0.0323
  E'G/(sigma^2 h) FE 0.3884 layer energy 0.3889
  turn angle -2K_II/K_I = -5.95 deg
lam=3: K_I/(sigma sqrt h) FE 0.5793 formula 0.5796
  K_II/(sigma sqrt h) FE -0.0035 formula -0.0034
  E'G/(sigma^2 h) FE 0.3356 layer energy 0.3359
  turn angle -2K_II/K_I = +0.67 deg
lam=4: K_I/(sigma sqrt h) FE 0.5397 formula 0.5400
  K_II/(sigma sqrt h) FE -0.0200 formula -0.0198
  E'G/(sigma^2 h) FE 0.2917 layer energy 0.2920
  turn angle -2K_II/K_I = +4.21 deg
FE zero-shear depth, interaction integral: lam = 2.837
FE zero-shear depth, crack-face sliding: lam = 2.854
Example: film 10 um, stress 500 MPa
toughness 0.9 MPa sqrt(m), wafer 700 um
moduli: film 200 GPa, substrate 165 GPa, nu 0.28
plane-strain modulus of substrate = 179.0 GPa
crack depth below interface = 28.6 um
lifted layer thickness = 38.6 um
K_I = 0.926 MPa sqrt(m)
threshold film thickness, shear-free path = 9.45 um
edge force P = 5000 N/m, moment M = 0.0715 N
curl radius of lifted layer = 12.0 mm
modulus mismatch: lam = 3.583, shift +7.46 um
  K_I/(sigma sqrt h) with mismatch = 0.5219
finite wafer held flat: lam = 2.515, shift -3.22 um
cubic constants C11, C12, C44 = 166, 64, 80 GPa
cubic silicon, [110] growth: lam = 2.814, shift -0.40 um
OK
```
